**Average failure rate and Weibull end-of-life hazard for 100 ppm in ten years**

The program computes the average rate F/T from the cumulative failure fraction F at time T, and tests that Weibull failure times with slope beta give the hazard beta·(−ln(1−F))/T at time T. Here eta is the characteristic life, S the surviving fraction, and one FIT is one failure per 10^9 device-hours. The characteristic life is found by bisection from the 100 ppm condition, and the hazard is obtained by numerical differentiation of S and compared with the formula. Further assertions cover the time-averaged hazard, the correction for hours actually survived, the error of the small-F shortcut, and the growth of the hazard with age. The output shows an average rate of 1.14 FIT and an end-of-life hazard of 1.71 FIT. The program also asserts how the hazard scales when life is shortened, and how the hazards of two competing modes add. With rough typical parameters for a thin gate oxide, a 2% overvoltage raises the end-of-life hazard to 5.62 FIT and a 10 K temperature rise raises it to 3.49 FIT.

## Check in Python

```python
"""
Result under test: if a fraction F of parts has failed by time T, the average
failure rate is F/T, and for Weibull failure times of slope beta the hazard
at T is beta*(-ln(1-F))/T. For F = 100 ppm, T = 10 years and beta = 1.5 these
are 1.14 FIT and 1.7 FIT (1 FIT = 1 failure per 1e9 device-hours).

Symbols: S(t) = survival probability, F = 1 - S, H = -ln S = cumulative
hazard, h = dH/dt = hazard, eta = Weibull characteristic life.
Times are in hours inside the program. Hazards used as the independent side
of the tests come from numerical differentiation of S.
"""
import mpmath as mp
from scipy import constants as const

mp.mp.dps = 40
FIT = mp.mpf(10) ** 9
PPM = mp.mpf(10) ** 6


def weibull_survival(t, eta, beta):
    return mp.exp(-(t / eta) ** beta)


def hazard_from_definition(survival, t):
    """Central difference of S, divided by S."""
    d = t * mp.mpf(10) ** -8
    return (survival(t - d) - survival(t + d)) / (2 * d * survival(t))


def find_eta(failed, t, beta):
    """Solve F(t) = failed for eta by bisection in log10(eta/t)."""
    def mismatch(x):
        return 1 - weibull_survival(t, t * mp.mpf(10) ** x, beta) - failed
    x = mp.findroot(mismatch, (0, 12), solver="bisect", maxsteps=200)
    return t * mp.mpf(10) ** x


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def show(label, value, unit, spec=".4f"):
    print(f"{label}: {format(float(value), spec)} {unit}".rstrip())


# Inputs
failed = mp.mpf(100) / PPM
beta = mp.mpf("1.5")
year = mp.mpf(const.year) / mp.mpf(const.hour)
julian_year = mp.mpf(const.Julian_year) / mp.mpf(const.hour)
T = 10 * year

# Average rate and end-of-life hazard
average_rate = failed / T
H_end = -mp.log(1 - failed)
h_formula = beta * H_end / T
eta = find_eta(failed, T, beta)


def survival(t):
    return weibull_survival(t, eta, beta)


h_end = hazard_from_definition(survival, T)
assert close(h_end, h_formula, 1e-10)
assert round(float(average_rate * FIT), 2) == 1.14
assert round(float(h_end * FIT), 1) == 1.7

# The time average of the hazard is H/T
start = T * mp.mpf(10) ** -12
mean_hazard = mp.quad(lambda t: hazard_from_definition(survival, t),
                      [start, T]) / T
assert close(mean_hazard, H_end / T, 1e-9)

# Failures per hour actually survived
exposure = mp.quad(survival, [0, T])
exposure_excess = failed / exposure / average_rate - 1
assert close(exposure_excess, failed / (beta + 1), 1e-3)

# Small-F shortcut: its error at 100 ppm, and its breakdown at F = 0.5
shortcut_error = 1 - beta * failed / T / h_end
assert close(shortcut_error, failed / 2, 1e-3)
half = mp.mpf("0.5")
eta_half = find_eta(half, T, beta)
h_half = hazard_from_definition(
    lambda t: weibull_survival(t, eta_half, beta), T)
assert close(h_half, beta * -mp.log(1 - half) / T, 1e-10)
ratio_half = h_half / (beta * half / T)
assert ratio_half > 1.3

# Growth of the hazard with age
h_one_year = hazard_from_definition(survival, year)
assert close(h_one_year, h_formula * (year / T) ** (beta - 1), 1e-10)
crossing = mp.findroot(
    lambda y: (hazard_from_definition(survival, y * year) - mean_hazard) * FIT,
    (1, 10), solver="bisect", maxsteps=200)
assert close(crossing, 10 * beta ** (-1 / (beta - 1)), 1e-7)
tenth_year = (survival(9 * year) - survival(T)) * PPM
assert tenth_year > failed * PPM / 10

# Neglected effects, with rough typical parameters for a thin gate oxide
thickness_nm = mp.mpf("2.5")
voltage = mp.mpf("1.5")
field = voltage / thickness_nm * 10          # 1 V/nm = 10 MV/cm
power_exponent = 40
overvoltage = mp.mpf("0.02")
temperature = mp.mpf("378.15")
temperature_rise = 10
activation_eV = mp.mpf("0.6")
k_eV = mp.mpf(const.k) / mp.mpf(const.e)
A_voltage = (1 + overvoltage) ** power_exponent
A_heat = mp.exp(activation_eV / k_eV
                * (1 / temperature - 1 / (temperature + temperature_rise)))


def shortened_life(factor):
    """Hazard and failed fraction at T when eta is divided by factor."""
    def s(t):
        return weibull_survival(t, eta / factor, beta)
    return hazard_from_definition(s, T), 1 - s(T)


h_voltage, F_voltage = shortened_life(A_voltage)
h_heat, F_heat = shortened_life(A_heat)
for factor, h, F in ((A_voltage, h_voltage, F_voltage),
                     (A_heat, h_heat, F_heat)):
    assert close(h / h_end, factor ** beta, 1e-10)
    assert close(-mp.log(1 - F) / H_end, factor ** beta, 1e-10)

# Lower slope at unchanged characteristic life
beta_low = mp.mpf("1.3")


def survival_low(t):
    return weibull_survival(t, eta, beta_low)


h_low = hazard_from_definition(survival_low, T)
F_low = 1 - survival_low(T)
assert close(h_low, beta_low * -mp.log(1 - F_low) / T, 1e-10)
assert h_low > h_end

# Two competing modes, each with half of the cumulative hazard at T
beta_defect = mp.mpf("0.5")
failed_each = 1 - mp.sqrt(1 - failed)
eta_wear = find_eta(failed_each, T, beta)
eta_defect = find_eta(failed_each, T, beta_defect)


def survival_mixed(t):
    return (weibull_survival(t, eta_wear, beta)
            * weibull_survival(t, eta_defect, beta_defect))


h_mixed = hazard_from_definition(survival_mixed, T)
assert close(1 - survival_mixed(T), failed, 1e-12)
assert close(h_mixed, (beta + beta_defect) / 2 * H_end / T, 1e-10)

show("Cumulative failures F", failed * PPM, "ppm", ".1f")
show("Weibull slope beta", beta, "", ".2f")
show("Hours in a 365-day year", year, "h", ".0f")
show("Service time T", T, "h", ".0f")
show("Average rate F/T", average_rate * FIT, "FIT")
show("Average rate with Julian year",
     failed / (10 * julian_year) * FIT, "FIT")
show("Cumulative hazard H(T)", H_end, "", ".6e")
show("Time-averaged hazard, by quadrature", mean_hazard * FIT, "FIT")
show("End-of-life hazard, from definition", h_end * FIT, "FIT")
show("End-of-life hazard, formula", h_formula * FIT, "FIT")
show("Characteristic life eta", eta / year, "years", ".0f")
show("Relative error of beta*F/T", shortcut_error, "", ".2e")
show("Relative rise from survived hours", exposure_excess, "", ".2e")
show("True hazard / shortcut at F = 0.5", ratio_half, "", ".3f")
show("Hazard after one year", h_one_year * FIT, "FIT", ".3f")
show("Age where hazard equals its average", crossing, "years", ".2f")
show("Failures in tenth year", tenth_year, "per million parts", ".2f")
show("End hazard times one year", h_end * year * PPM,
     "per million parts", ".2f")
show("Oxide thickness (rough)", thickness_nm, "nm", ".1f")
show("Gate voltage (rough)", voltage, "V", ".2f")
show("Nominal field, voltage/thickness", field, "MV/cm", ".1f")
show("Voltage power-law exponent (rough)", power_exponent, "", ".0f")
show("Overvoltage", overvoltage * 100, "%", ".1f")
show("Life reduction by overvoltage", A_voltage, "times", ".3f")
show("Failures with overvoltage", F_voltage * PPM, "ppm", ".0f")
show("End hazard with overvoltage", h_voltage * FIT, "FIT", ".2f")
show("Use temperature (rough)", temperature, "K", ".2f")
show("Temperature rise", temperature_rise, "K", ".0f")
show("Activation energy (rough)", activation_eV, "eV", ".2f")
show("Life reduction by heating", A_heat, "times", ".3f")
show("Failures with heating", F_heat * PPM, "ppm", ".0f")
show("End hazard with heating", h_heat * FIT, "FIT", ".2f")
show("Lower slope, same eta", beta_low, "", ".2f")
show("Failures with lower slope", F_low * PPM, "ppm", ".0f")
show("End hazard with lower slope", h_low * FIT, "FIT", ".2f")
show("Slope of defect mode", beta_defect, "", ".2f")
show("End hazard with half defect mode", h_mixed * FIT, "FIT", ".3f")
print("every check passed")
```

It prints:

```
Cumulative failures F: 100.0 ppm
Weibull slope beta: 1.50
Hours in a 365-day year: 8760 h
Service time T: 87600 h
Average rate F/T: 1.1416 FIT
Average rate with Julian year: 1.1408 FIT
Cumulative hazard H(T): 1.000050e-04
Time-averaged hazard, by quadrature: 1.1416 FIT
End-of-life hazard, from definition: 1.7124 FIT
End-of-life hazard, formula: 1.7124 FIT
Characteristic life eta: 4641 years
Relative error of beta*F/T: 5.00e-05
Relative rise from survived hours: 4.00e-05
True hazard / shortcut at F = 0.5: 1.386
Hazard after one year: 0.542 FIT
Age where hazard equals its average: 4.44 years
Failures in tenth year: 14.62 per million parts
End hazard times one year: 15.00 per million parts
Oxide thickness (rough): 2.5 nm
Gate voltage (rough): 1.50 V
Nominal field, voltage/thickness: 6.0 MV/cm
Voltage power-law exponent (rough): 40
Overvoltage: 2.0 %
Life reduction by overvoltage: 2.208 times
Failures with overvoltage: 328 ppm
End hazard with overvoltage: 5.62 FIT
Use temperature (rough): 378.15 K
Temperature rise: 10 K
Activation energy (rough): 0.60 eV
Life reduction by heating: 1.607 times
Failures with heating: 204 ppm
End hazard with heating: 3.49 FIT
Lower slope, same eta: 1.30
Failures with lower slope: 341 ppm
End hazard with lower slope: 5.07 FIT
Slope of defect mode: 0.50
End hazard with half defect mode: 1.142 FIT
every check passed
```
